# The Gap of Bilayer Graphene Beneath a Metal Contact: test program

```python
"""
Result under test: the minimal four-band model of Bernal bilayer graphene has
the spectral gap  E_g = |U| g / sqrt(g^2 + U^2).
U : site energy of layer 2 (far from metal) minus that of layer 1, eV
g : interlayer dimer hopping (B1-A2), eV
s : hbar * v * k, in-plane kinetic energy scale, eV;  x = s^2
Site order A1, B1, A2, B2.  Densities are excess electrons, in nm^-2 inside.
"""
import numpy as np
import sympy as sp
from scipy import constants as const
from scipy.optimize import brentq
from scipy.special import expit

U, g = 0.30, 0.39
gamma0, lattice_a, layer_d = 3.0, 0.246, 0.335       # eV, nm, nm (rough)
temperature = 300.0
kT = const.k * temperature / const.e
hbar_v = np.sqrt(3) / 2 * lattice_a * gamma0         # eV nm
eps0 = const.epsilon_0 / const.e * 1e-9              # electrons / (V nm)
CM2 = 1e14                                           # nm^-2 to cm^-2


def show(label, value, unit, fmt=".4f"):
    print(f"{label}: {value:{fmt}} {unit}")


def hamiltonian(p, p_conj, asym=U):
    """Linearized matrix; p and p_conj may be independent complex numbers."""
    p, p_conj = np.broadcast_arrays(p, p_conj)
    h = np.zeros(p.shape + (4, 4), complex)
    h[..., 0, 0] = h[..., 1, 1] = -asym / 2
    h[..., 2, 2] = h[..., 3, 3] = asym / 2
    h[..., 0, 1] = h[..., 2, 3] = p_conj
    h[..., 1, 0] = h[..., 3, 2] = p
    h[..., 1, 2] = h[..., 2, 1] = g
    return h


def closed_bands(x, asym=U):
    """Positive energies (lower, upper) from the closed formula."""
    root = np.sqrt(g**4 / 4 + x * (g**2 + asym**2))
    mean = g**2 / 2 + asym**2 / 4 + x
    return np.sqrt(np.maximum(mean - root, 0)), np.sqrt(mean + root)


# Characteristic polynomial, symbolically
E, u, t, p, q = sp.symbols("E u t p q")
matrix = sp.Matrix([[-u/2, q, 0, 0], [p, -u/2, t, 0],
                    [0, t, u/2, q], [0, 0, p, u/2]])
determinant = (E * sp.eye(4) - matrix).det()
X = p * q
claimed = (E**4 - E**2 * (t**2 + u**2/2 + 2*X)
           + (X - u**2/4)**2 + t**2 * u**2 / 4)
assert sp.expand(determinant - claimed) == 0
as_quadratic_in_x = (X - E**2 - u**2/4)**2 - E**2*(t**2 + u**2) + t**2*u**2/4
assert sp.expand(determinant - as_quadratic_in_x) == 0

# Gap: formula against diagonalization for several asymmetries
def gap_formula(asym):
    return abs(asym) * g / np.sqrt(g**2 + asym**2)


s_scan = np.linspace(0, 2.0, 20001)
phase = np.exp(0.7j)
for asym in (0.05, U, 2 * U, 1.5):
    ev = np.linalg.eigvalsh(hamiltonian(s_scan * phase,
                                        s_scan * np.conj(phase), asym))
    low, high = closed_bands(s_scan**2, asym)
    assert np.allclose(ev[:, 2], low, atol=1e-7)
    assert np.allclose(ev[:, 3], high, atol=1e-7)
    assert abs(ev[:, 2].min() - ev[:, 1].max() - gap_formula(asym)) < 1e-6
    if asym == U:
        s_found = s_scan[np.argmin(ev[:, 2])]
        corner_split = ev[0, 2] - ev[0, 1]
        upper_corner = ev[0, 3]
gap = gap_formula(U)
s_ring = np.sqrt(U**2 / 4 + gap**2 / 4)
assert abs(s_found - s_ring) < 2e-4
assert abs(corner_split - U) < 1e-10
assert abs(gap - 0.24) < 0.005

# Layer weight of the conduction-edge state
_, edge_vec = np.linalg.eigh(hamiltonian(s_ring, s_ring))
far_weight = np.sum(np.abs(edge_vec[2:, 2])**2)
weight_difference = g**3 / (g**2 + U**2)**1.5
assert abs(2 * far_weight - 1 - weight_difference) < 1e-8

# Full lattice, without and with the neglected hoppings
radius = np.linspace(0, 0.8, 241)[:, None]           # nm^-1 from the corner
angle = np.linspace(0, 2 * np.pi, 72, endpoint=False)[None, :]
kx = 4 * np.pi / (3 * lattice_a) + radius * np.cos(angle)
ky = radius * np.sin(angle)
f = (np.exp(1j * ky * lattice_a / np.sqrt(3))
     + 2 * np.exp(-1j * ky * lattice_a / (2 * np.sqrt(3)))
     * np.cos(kx * lattice_a / 2))


def lattice_gap(gamma3, gamma4, dimer_shift):
    h = np.zeros(f.shape + (4, 4), complex)
    h[..., 0, 0], h[..., 1, 1] = -U / 2, -U / 2 + dimer_shift
    h[..., 2, 2], h[..., 3, 3] = U / 2 + dimer_shift, U / 2
    for i, j, value in ((0, 1, -gamma0 * f), (2, 3, -gamma0 * f),
                        (1, 2, g), (0, 3, -gamma3 * np.conj(f)),
                        (0, 2, gamma4 * f), (1, 3, gamma4 * f)):
        h[..., i, j] = value
        h[..., j, i] = np.conj(value)
    ev = np.linalg.eigvalsh(h)
    for edge in (np.argmin(ev[..., 2]), np.argmax(ev[..., 1])):
        assert np.unravel_index(edge, f.shape)[0] < len(radius) - 1
    return ev[..., 2].min() - ev[..., 1].max()


gamma3, gamma4, dimer_shift = 0.38, 0.14, 0.02       # eV, rough
gap_lattice = lattice_gap(0, 0, 0)
gap_skew = lattice_gap(gamma3, 0, 0)
gap_all = lattice_gap(gamma3, gamma4, dimer_shift)
assert abs(gap_lattice - gap) < 1e-4
assert 0.7 < gap_all / gap < 1.3

# Layer charges by quadrature over momentum
def panels(edges, counts):
    nodes, weights = [], []
    for lo, hi, n in zip(edges[:-1], edges[1:], counts):
        z, w = np.polynomial.legendre.leggauss(n)
        nodes.append((hi + lo) / 2 + (hi - lo) / 2 * z)
        weights.append((hi - lo) / 2 * w)
    return np.concatenate(nodes), np.concatenate(weights)


s, ds = panels([0, 1.5, 8, 200], [800, 100, 100])
measure = 4 / (2 * np.pi * hbar_v**2) * s * ds       # spin and valley: 4
energy, vectors = np.linalg.eigh(hamiltonian(s, s))
weight = np.abs(vectors)**2
layer_weight = (weight[:, :2].sum(1), weight[:, 2:].sum(1))


def layer_density(mu, layer, thermal=kT):
    filled = expit((mu - energy) / thermal)
    return measure @ ((filled * layer_weight[layer]).sum(1) - 1)


def polarization_from_energies(nodes, weights):
    h = 1e-3
    slope = -(sum(closed_bands(nodes**2, U + h))
              - sum(closed_bands(nodes**2, U - h))) / (2 * h)
    return 4 / (2 * np.pi * hbar_v**2) * np.sum(nodes * weights * slope)


cold = 1e-3
n_far_neutral = layer_density(0, 1, cold)
assert abs(n_far_neutral / polarization_from_energies(s, ds) - 1) < 1e-3
assert abs(n_far_neutral + layer_density(0, 0, cold)) < 1e-6
tail = polarization_from_energies(*panels([200, 2000], [100]))
assert abs(tail / n_far_neutral) < 0.01
assert n_far_neutral < 0                 # a lone contact with electrostatic U needs > 0

# Total density against the area of the Fermi circle
mu_test = 0.25
x_fermi = mu_test**2 + U**2/4 + np.sqrt(mu_test**2*(g**2+U**2) - g**2*U**2/4)
n_circle = x_fermi / hbar_v**2 / np.pi
n_quad = layer_density(mu_test, 0, 0.005) + layer_density(mu_test, 1, 0.005)
assert abs(n_quad / n_circle - 1) < 0.01   # thermal smearing of 5 meV

# Lone contact: U wholly electrostatic, no field beyond the far layer
lone = {}
for eps_r in (1.0, 2.0):
    n_far = eps0 * eps_r * U / layer_d
    mu = brentq(lambda m: layer_density(m, 1) - n_far, 0, 1.0)
    assert mu > gap / 2
    lone[eps_r] = (n_far, mu, n_far + layer_density(mu, 0))

# Neutral bilayer between two gates, eps_r=1 between the layers
inner_field = U / layer_d                            # V/nm
outer_field = inner_field - n_far_neutral / eps0
oxide_eps = 3.9
n_thermal = measure @ expit(-energy[:, 2:] / kT).sum(1)

# Mid-gap evanescent state
s_complex = np.sqrt(U**2 / 4 + 0.5j * g * U)
assert abs(np.linalg.det(hamiltonian(s_complex, s_complex))) < 1e-12
decay_length = hbar_v / (2 * abs(s_complex.imag))    # of the probability

# Mid-gap states from a lifetime broadening (full width), cutoff 8 eV
broadening = 0.02
inside = s < 8


def midgap_dos(asym):
    total = 0
    for band in closed_bands(s[inside]**2, asym):
        total += 2 * np.sum(measure[inside] * broadening / (2 * np.pi)
                            / (band**2 + broadening**2 / 4))
    return total


dos_ratio = midgap_dos(U) / midgap_dos(0.0)
assert 0 < dos_ratio < 1

show("Interlayer asymmetry U", U, "eV", ".2f")
show("Interlayer hopping g", g, "eV", ".2f")
show("In-plane hopping (rough)", gamma0, "eV", ".1f")
show("Lattice constant", lattice_a, "nm", ".3f")
show("Layer spacing", layer_d, "nm", ".3f")
show("hbar v", hbar_v, "eV nm")
show("sqrt(g^2+U^2)", np.hypot(g, U), "eV")
show("Splitting at the corner", corner_split, "eV")
show("Upper band at the corner", upper_corner, "eV")
show("Gap, formula", gap, "eV")
show("Gap, formula", 1000 * gap, "meV", ".1f")
show("Conduction edge above midgap", gap / 2, "eV")
show("Gap, diagonalized on lattice", gap_lattice, "eV")
show("Ring s", s_ring, "eV")
show("Ring wavenumber", s_ring / hbar_v, "nm^-1")
show("Gap if layers were at +-0.30 eV", gap_formula(2 * U), "eV")
show("Far-layer weight at conduction edge", far_weight, "(fraction)", ".3f")
show("Skew hopping gamma3 (rough)", gamma3, "eV", ".2f")
show("Skew hopping gamma4 (rough)", gamma4, "eV", ".2f")
show("Dimer site shift (rough)", dimer_shift, "eV", ".2f")
show("Gap with gamma3 only", gap_skew, "eV")
show("Gap with gamma3, gamma4, shift", gap_all, "eV")
show("Relative change of gap", 100 * (gap_all / gap - 1), "%", ".1f")
show("Neutral far-layer density, T=0", n_far_neutral * CM2, "cm^-2", ".3e")
for eps_r, (n_far, mu, n_total) in lone.items():
    tag = f"Lone contact, eps_r={eps_r:.0f}, "
    show(tag + "far-layer density", n_far * CM2, "cm^-2", ".3e")
    show(tag + "Fermi level above midgap", mu, "eV", ".3f")
    show(tag + "Fermi level above edge", mu - gap / 2, "eV", ".3f")
    show(tag + "total density", n_total * CM2, "cm^-2", ".3e")
show("Field between layers U/(e d)", 10 * inner_field, "MV/cm", ".2f")
show("Outer vacuum field for neutrality", 10 * outer_field, "MV/cm", ".2f")
show("Oxide relative permittivity (rough)", oxide_eps, "", ".1f")
show("Field in that oxide", 10 * outer_field / oxide_eps, "MV/cm", ".2f")
show("Temperature", temperature, "K", ".0f")
show("Thermal energy", kT, "eV")
show("Gap / thermal energy", gap / kT, "", ".2f")
show("Thermal electrons, midgap level", n_thermal * CM2, "cm^-2", ".3e")
show("Midgap tunnelling length (probability)", decay_length, "nm", ".2f")
show("Assumed broadening, full width", broadening, "eV", ".3f")
show("Midgap DOS relative to U=0", dos_ratio, "", ".3f")
print("all assertions hold")
```

It prints:

```
Interlayer asymmetry U: 0.30 eV
Interlayer hopping g: 0.39 eV
In-plane hopping (rough): 3.0 eV
Lattice constant: 0.246 nm
Layer spacing: 0.335 nm
hbar v: 0.6391 eV nm
sqrt(g^2+U^2): 0.4920 eV
Splitting at the corner: 0.3000 eV
Upper band at the corner: 0.4179 eV
Gap, formula: 0.2378 eV
Gap, formula: 237.8 meV
Conduction edge above midgap: 0.1189 eV
Gap, diagonalized on lattice: 0.2378 eV
Ring s: 0.1914 eV
Ring wavenumber: 0.2995 nm^-1
Gap if layers were at +-0.30 eV: 0.3270 eV
Far-layer weight at conduction edge: 0.749 (fraction)
Skew hopping gamma3 (rough): 0.38 eV
Skew hopping gamma4 (rough): 0.14 eV
Dimer site shift (rough): 0.02 eV
Gap with gamma3 only: 0.2117 eV
Gap with gamma3, gamma4, shift: 0.2114 eV
Relative change of gap: -11.1 %
Neutral far-layer density, T=0: -6.210e+12 cm^-2
Lone contact, eps_r=1, far-layer density: 4.949e+12 cm^-2
Lone contact, eps_r=1, Fermi level above midgap: 0.385 eV
Lone contact, eps_r=1, Fermi level above edge: 0.266 eV
Lone contact, eps_r=1, total density: 2.772e+13 cm^-2
Lone contact, eps_r=2, far-layer density: 9.898e+12 cm^-2
Lone contact, eps_r=2, Fermi level above midgap: 0.503 eV
Lone contact, eps_r=2, Fermi level above edge: 0.384 eV
Lone contact, eps_r=2, total density: 4.330e+13 cm^-2
Field between layers U/(e d): 8.96 MV/cm
Outer vacuum field for neutrality: 20.19 MV/cm
Oxide relative permittivity (rough): 3.9 
Field in that oxide: 5.18 MV/cm
Temperature: 300 K
Thermal energy: 0.0259 eV
Gap / thermal energy: 9.20 
Thermal electrons, midgap level: 5.526e+10 cm^-2
Midgap tunnelling length (probability): 2.25 nm
Assumed broadening, full width: 0.020 eV
Midgap DOS relative to U=0: 0.274 
all assertions hold
```
